# Two derivations of the Richardson constant for thermionic emission

Suppose that a saturated current density \(J\) has been measured from a hot emitter at one temperature \(T\), and the barrier height \(W\) is wanted. The calculation is

\[
W=kT\ln\frac{AT^2}{J},
\]

and it cannot start until a value of \(A\) has been chosen. One may fix \(A\) at the free-electron value, near 120 A cm⁻² K⁻², or measure at several temperatures and fit it. An error of a factor two in \(A\) moves \(W\) by \(kT\ln 2\), which is 0.15 eV at 2500 K. The choice therefore depends on where the constant comes from and on what can change it.

## The model and its conventions

A metal fills the half-space \(x<0\), and vacuum lies at \(x>0\). Energies are measured from the bottom of the metal's free-electron band. The chemical potential is \(\mu\), the vacuum level is \(U_0\), and the barrier is \(W=U_0-\mu\). Hartree atomic units are used, with \(\hbar=m=e=1\), and \(\tau=kT\) is the thermal energy. Momentum and velocity then have the same numerical value. \(J\) denotes the magnitude of the current density; the electrons' negative charge reverses the direction of the current, not its size.

The result to be derived is

\[
J=\frac{\tau^2}{2\pi^2}e^{-W/\tau},\qquad W\gg\tau .
\]

The word "Maxwellian" needs care here. The electrons in the metal as a whole obey Fermi-Dirac statistics. Only the part of their distribution far above \(\mu\) has Maxwell's exponential form, and its normalisation is set by \(\mu\), not by the total electron density.

## First derivation: counting electrons inside the metal

Periodic boundary conditions in a box of side \(L\) allow momenta spaced by \(2\pi/L\) in each direction. With two spin states, the number of states per unit volume in \(d^3p\) is \(2\,d^3p/(2\pi)^3\). Each is occupied with probability

\[
f(E)=\frac{1}{e^{(E-\mu)/\tau}+1},\qquad E=\tfrac12(p_x^2+p_y^2+p_z^2).
\]

Electrons with normal velocity \(p_x\) that reach unit area in unit time come from a column of length \(p_x\), so each state contributes its density times \(p_x\).

The barrier depends on \(x\) alone. It exerts no force along the surface, so \(p_y\) and \(p_z\) are conserved, and the normal motion must pay the whole cost of the barrier. Escape requires \(p_x>p_0\), where \(p_0=\sqrt{2U_0}\). Assume for now that every such electron escapes and none returns. Then

\[
J=\frac{2}{(2\pi)^3}\int_{p_0}^{\infty}\!dp_x\,p_x\int_{-\infty}^{\infty}\!dp_y\int_{-\infty}^{\infty}\!dp_z\,f(E).
\]

Throughout this region \(E\ge U_0\). Multiplying the numerator and denominator of \(f\) by \(e^{-(E-\mu)/\tau}\) gives

\[
f=\frac{e^{-(E-\mu)/\tau}}{1+e^{-(E-\mu)/\tau}} .
\]

The denominator lies between 1 and \(1+e^{-W/\tau}\). Replacing it by 1 gives the Maxwellian tail, and the integral separates:

\[
J=\frac{2e^{\mu/\tau}}{8\pi^3}
\left(\int_{-\infty}^{\infty}e^{-p^2/2\tau}dp\right)^{2}
\int_{p_0}^{\infty}p_xe^{-p_x^2/2\tau}dp_x .
\]

Each Gaussian integral equals \(\sqrt{2\pi\tau}\), so their product is \(2\pi\tau\). In the last integral put \(\varepsilon=p_x^2/2\), so that \(d\varepsilon=p_x\,dp_x\):

\[
\int_{U_0}^{\infty}e^{-\varepsilon/\tau}d\varepsilon=\tau e^{-U_0/\tau}.
\]

Collecting the factors,

\[
J=\frac{2}{8\pi^3}\,(2\pi\tau)\,\tau\,e^{(\mu-U_0)/\tau}
=\frac{\tau^2}{2\pi^2}e^{-W/\tau}.
\]

One power of \(\tau\) comes from the spread of the parallel momenta and one from the normal flux. The band depth \(\mu\) has cancelled.

To restore ordinary units, use \(2\,d^3p/h^3\) for the states, \(p_x/m\) for the velocity and \(e\) for the charge. The parallel integrals give \(2\pi mkT\) and the normal one gives \(kT\,e^{-U_0/kT}\). Hence

\[
J=AT^2e^{-W/kT},\qquad
A=\frac{2e}{h^3}(2\pi mk)\,k=\frac{4\pi mek^2}{h^3}=120.17\ \text{A cm}^{-2}\,\text{K}^{-2}.
\]

**What the normal-energy condition does.** Suppose that every outward-moving electron with total energy above \(U_0\) were counted. The angular integral of \(\cos\theta\) over the outward hemisphere is \(\pi\), and \(p^3dp=2E\,dE\), so the flux would be

\[
\frac{2}{8\pi^3}\,\pi\int_{U_0}^{\infty}2E\,e^{-(E-\mu)/\tau}dE
=\frac{\tau(U_0+\tau)}{2\pi^2}e^{-W/\tau}.
\]

This exceeds the correct result by the factor \(1+U_0/\tau\). Most electrons with enough total energy are moving too obliquely to escape when \(U_0\gg\tau\).

**Keeping the full Fermi function.** In the parallel plane, \(dp_y\,dp_z=2\pi\,d\eta\), where \(\eta\) is the parallel kinetic energy. The integral over \(\eta\) is elementary:

\[
\int_0^\infty\frac{d\eta}{e^{(\varepsilon+\eta-\mu)/\tau}+1}
=\tau\ln\!\left(1+e^{-(\varepsilon-\mu)/\tau}\right).
\]

Put \(s=(\varepsilon-\mu)/\tau\) and \(w=W/\tau\). For \(w\ge0\) the logarithm can be expanded in powers of \(e^{-s}\) and integrated term by term:

\[
J=\frac{\tau^2}{2\pi^2}\int_w^\infty\ln(1+e^{-s})\,ds
=\frac{\tau^2}{2\pi^2}\left(e^{-w}-\frac{e^{-2w}}{4}+\frac{e^{-3w}}{9}-\dots\right).
\]

The leading relative correction is \(-e^{-w}/4\). At \(w=1\) the tail formula is 8.6% above the full result. At \(w=0\) the series sums to \(\pi^2/12\), and the excess is \(12/\pi^2-1\), or about 22%. The tail approximation thus fails gradually as the barrier becomes comparable with \(kT\).

## Second derivation: equilibrium with an electron vapour

Now close the vacuum region, and let electrons collect there until metal and vapour are in equilibrium. The vapour is treated as a dilute classical gas. Its own electrostatic field is left out, so it serves as a thought experiment for the region just outside the barrier.

For one vapour electron in volume \(V\), with its energy measured from the vacuum level, the partition function is

\[
Z_1=\frac{2V}{(2\pi)^3}\int e^{-p^2/2\tau}d^3p
=\frac{2V(2\pi\tau)^{3/2}}{(2\pi)^3}
=2V\left(\frac{\tau}{2\pi}\right)^{3/2}.
\]

For \(N\) indistinguishable electrons in a dilute gas, \(Z_N=Z_1^N/N!\). With \(\ln N!\simeq N\ln N-N\), the free energy, including the potential energy \(U_0\) per electron, is

\[
\mathcal F=NU_0-\tau\left(N\ln Z_1-N\ln N+N\right).
\]

Differentiation with respect to \(N\) gives the chemical potential \(U_0-\tau\ln(Z_1/N)\). In equilibrium this equals \(\mu\), so \(N=Z_1e^{-(U_0-\mu)/\tau}\), and the density is

\[
n_v=\frac NV=2\left(\frac{\tau}{2\pi}\right)^{3/2}e^{-W/\tau}.
\]

The flux of vapour electrons striking the metal follows from the Maxwell distribution of one velocity component:

\[
n_v\int_0^\infty\frac{v\,e^{-v^2/2\tau}}{\sqrt{2\pi\tau}}dv
=n_v\frac{\tau}{\sqrt{2\pi\tau}}
=n_v\sqrt{\frac{\tau}{2\pi}} .
\]

This is the familiar \(n_v\bar v/4\), since the mean speed is \(\bar v=\sqrt{8\tau/\pi}\).

If the surface absorbs every arriving electron, equilibrium requires the metal to emit an equal flux:

\[
J=2\left(\frac{\tau}{2\pi}\right)^{3/2}
\left(\frac{\tau}{2\pi}\right)^{1/2}e^{-W/\tau}
=\frac{\tau^2}{2\pi^2}e^{-W/\tau}.
\]

Finally, remove the vapour with a collecting electrode. The emission is unchanged as long as the electrons in the metal keep their equilibrium distribution, because emission depends on the metal's side alone.

**Partial reflection.** Let an arriving electron with normal kinetic energy \(\varepsilon\) enter the metal with probability \(D(\varepsilon)\). Since \(v\,dv=d\varepsilon\), the arriving flux is distributed over \(\varepsilon\) in proportion to \(e^{-\varepsilon/\tau}\). Balancing absorption against emission gives

\[
J=\frac{\tau^2}{2\pi^2}e^{-W/\tau}\,\overline D,\qquad
\overline D=\int_0^\infty e^{-s}D(s\tau)\,ds .
\]

Because \(D\le1\), reflection can only lower the prefactor, for a given \(W\).

## What each derivation assumes

The first derivation assumes parabolic free-electron bands inside the metal and a barrier that conserves parallel momentum. In return it gives the correction for a low barrier.

The second uses no band structure of the metal. It needs a common chemical potential, a dilute vapour of free electrons and complete absorption. It therefore shows why the free electron mass appears in \(A\): the states counted are those of the vacuum. The band structure enters through \(\overline D\), and through the value of \(W\).

The same argument shows when 120 should not be used. Let the electrons enter a semiconductor with an isotropic parabolic band of mass \(m^*\) instead of vacuum. Then \(n_v\) scales as \((m^*)^{3/2}\) and \(\bar v\) as \((m^*)^{-1/2}\), so the constant becomes \(A\,m^*/m\), again for complete transmission and no return by scattering.

Neither derivation permits a Maxwellian normalised to the metal's whole electron density \(n\). That distribution would give

\[
J_{\rm cl}=\frac{n}{\sqrt{2\pi\tau}}\int_{p_0}^{\infty}p\,e^{-p^2/2\tau}dp
=n\sqrt{\frac{\tau}{2\pi}}\,e^{-U_0/\tau},
\]

with a prefactor that depends on the material and varies as \(T^{1/2}\) at fixed \(n\). It agrees with Richardson's law when the gas is non-degenerate, for then \(n=2(\tau/2\pi)^{3/2}e^{\mu/\tau}\). A metal is far from that condition.

## A hot tungsten cathode

Take \(W=4.5\) eV and \(T=2500\) K, round values in the range of a tungsten filament, and treat \(W\) as the barrier at that temperature; the last section compares the result with real tungsten. The thermal energy is \(kT=0.21543\) eV, so \(W/kT=20.888\), and

\[
J=(7.511\times10^{8})(8.480\times10^{-10})\ \text{A cm}^{-2}=0.637\ \text{A cm}^{-2}.
\]

In atomic units, \(\tau=7.917\times10^{-3}\) and \(J=2.693\times10^{-15}\). The vapour picture uses \(n_v=5.12\times10^{11}\) cm⁻³ and \(\bar v=3.11\times10^{7}\) cm/s. Then \(n_v\bar v/4=3.98\times10^{18}\) electrons cm⁻² s⁻¹, which is again 0.637 A cm⁻².

Two tests bear on the counting. Three-dimensional numerical integration with the full Fermi function gives 0.6369 A cm⁻² for both \(\mu=10\) eV and \(\mu=5\) eV at fixed \(W\), as the cancellation of \(\mu\) requires. A direct sum over box states, in units with \(\tau=1\), momentum spacing 0.1, \(p_0=2.05\) and \(\mu=-3\), gives 0.99867 of the full Fermi series derived above, evaluated at \(w=p_0^2/2-\mu=5.10\). The deficit is the midpoint-rule error of the sum: its leading relative size is \((0.1^2/24)(1-p_0^2)=-0.0013\).

With \(W\) held fixed, the current is 0.0022 A cm⁻² at 2000 K and 5.1 A cm⁻² at 2750 K. Differentiating \(\ln J\) gives \(d\ln J/d\ln T=2+W/kT\), about 23 at 2500 K, so to first order a 1% error in temperature changes \(J\) by about 23% (in full, a 1% rise gives +25% and a 1% fall gives −21%). Most of this comes from the exponential.

For a round model value \(\mu=10\) eV, filling all states up to \(\mu\) gives the density \(n=\frac{2}{(2\pi)^3}\,\frac{4\pi}{3}(2\mu)^{3/2}=(2\mu)^{3/2}/(3\pi^2)\). The wrongly normalised Maxwellian then has a prefactor 238 times too large. Its barrier is \(U_0=14.5\) eV, however, and its current is only \(1.65\times10^{-18}\) of Richardson's.

## What the simple law leaves out

**Field and space charge.** Let the anode stand 1 mm away at 1000 V. An electron outside a metal is attracted by its image, so in a field \(F\) its potential energy relative to the vacuum level is \(-1/(4x)-Fx\). The derivative vanishes at \(x=1/(2\sqrt F)\), where the energy is \(-\sqrt F\). The barrier is lowered by \(\sqrt F\).

The emitted charge reduces \(F\) at the cathode. Neglect the initial velocities, and let \(u\) be the potential divided by the anode voltage \(V_a\), and \(\xi\) the distance divided by the gap \(d\). In SI units Poisson's equation becomes

\[
u''=\frac{4j}{9\sqrt u},\qquad j=\frac{J}{J_{\rm CL}},\qquad
J_{\rm CL}=\frac{4\varepsilon_0}{9}\sqrt{\frac{2e}{m}}\,\frac{V_a^{3/2}}{d^2}.
\]

Multiplying by \(2u'\) and integrating gives \(u'^2=g^2+\tfrac{16}{9}j\sqrt u\), where \(g\) is the cathode field divided by \(V_a/d\). The gap then fixes \(g\):

\[
\int_0^1\frac{du}{\sqrt{g^2+\frac{16}{9}j\sqrt u}}=1 .
\]

For \(g=0\) this gives \(j=1\), the Child-Langmuir limit, here 7.38 A cm⁻². Solving for \(g\) together with the lowered barrier gives \(g=0.938\), a cathode field of 0.0094 MV/cm and a lowering of 0.037 eV. Thermal initial velocities would raise \(g\) to 0.939 and change the current by less than 0.001 A cm⁻². The current rises by the factor \(e^{0.0368/0.2154}=1.19\), to 0.755 A cm⁻². This is about a tenth of the space-charge limit, so the emitter, not the gap, controls the current.

**Tunnelling.** At the barrier top the second derivative of the potential energy is \(-1/(2x^3)=-4F^{3/2}\). An inverted parabola of this curvature has the standard transmission \(1/(1+e^{-\pi\varepsilon/F^{3/4}})\) at energy \(\varepsilon\) from its top. With \(y=F^{3/4}/\tau<\pi\) and \(q=\pi s/y\), the thermal average is

\[
\int_{-\infty}^{\infty}\frac{e^{-s}ds}{1+e^{-\pi s/y}}
=\frac y\pi\int_{-\infty}^{\infty}\frac{e^{(1-y/\pi)q}}{1+e^{q}}dq
=\frac{y}{\sin y},
\]

by the standard integral \(\int_{-\infty}^{\infty} e^{aq}/(1+e^q)\,dq=\pi/\sin\pi a\) for \(0<a<1\). Here \(y=0.0063\), and for the parabola the net relative gain is \(7\times10^{-6}\). Tunnelling below the top adds about \((y/\pi)\ln2=0.0014\), but reflection just above the top removes almost as much. This near-cancellation belongs to the isolated parabola and should not be carried over to the image barrier of a metal. There the wave reflected near the top interferes with the wave reflected at the surface, and the net change can be of order 0.001, with either sign. That is still small beside the 19% gain from the lowered barrier. The degeneracy correction, \(-2\times10^{-10}\), is smaller still.

**Reflection.** For an abrupt step between wave numbers \(k_1\) and \(k_2\), continuity of the wave and its slope gives \(1+r=t\) and \(k_1(1-r)=k_2t\). Hence \(t=2k_1/(k_1+k_2)\), and the transmitted fraction of the flux is \(D=k_2t^2/k_1=4k_1k_2/(k_1+k_2)^2\). Its thermal average for \(U_0=14.5\) eV is 0.33. A numerical solution of the wave equation for an image potential joined continuously to the metal, at zero field, gives 0.95 (0.97 if \(\mu=5\) eV, so the second digit depends on the model band depth). The shape of the barrier therefore matters: at 2500 K the abrupt step would cut the current to a third, while the smoother barrier costs about 5%. Since \(\overline D\) can vary with temperature, the constant found from a Richardson plot need not fall by the same factor.

**A work function that varies with temperature.** Let \(W=W_0+\alpha T\). Then

\[
J=\left(Ae^{-\alpha/k}\right)T^2e^{-W_0/kT}.
\]

A Richardson plot, \(\ln(J/T^2)\) against \(1/T\), has slope \(-W_0/k\) and returns \(Ae^{-\alpha/k}\) as its constant. For an illustrative \(\alpha=5\times10^{-5}\) eV/K, with \(W\) kept at 4.5 eV at 2500 K, the plot yields 4.375 eV and 67 A cm⁻² K⁻². The emission law still contains 120; the fit has moved part of the barrier into the prefactor.

**The real cathode.** The chosen \(W\) and \(T\) are ordinary for tungsten, but its bands are not those of a free-electron gas, and \(\mu=10\) eV is a model value that affects only the reflection estimates and the classical comparison. A polycrystalline surface also exposes faces with different work functions, which breaks the assumption of a single \(W\). A patch lower by 0.1 eV emits 1.59 times as strongly at 2500 K, provided the applied field is strong enough to overcome the fields between patches. In a weaker field, surrounding patches of higher work function raise the barrier in front of it, and the ratio is smaller. The constant commonly quoted for tungsten from Richardson plots is roughly 60 A cm⁻² K⁻². A temperature drift of about \(6\times10^{-5}\) eV/K, slightly larger than the one assumed above, would give such a value, but this does not establish the cause. The 4.5 eV usually quoted for tungsten is the \(W_0\) of those same plots. Paired with its constant of 60, it gives about 0.3 A cm⁻² at 2500 K, half the value in the example, and read with \(A=120\) A cm⁻² K⁻² that current corresponds to a barrier near 4.65 eV. The example's 0.637 A cm⁻² is therefore a model value, not the emission of a real filament.

For the opening decision, this means that \(A=120\) A cm⁻² K⁻² suits a single-temperature estimate of the barrier at that temperature, if the emission is into vacuum, reflection is weak, the surface is nearly uniform and the current is corrected for the field. A fitted constant belongs with the fitted \(W_0\); combining it with a barrier measured at the operating temperature would count the drift twice. The remaining values are in the numerical output below.

## Computed values

```
Richardson constant A = 120.173 A/cm^2/K^2
atomic unit of current density = 2.36534e+14 A/cm^2
work function W = 4.50 eV
temperature T = 2500 K
band depth mu = 10.0 eV
kT = 0.21543 eV
tau = 7.917029e-03 hartree
W/kT = 20.8881
A T^2 = 7.5108e+08 A/cm^2
exp(-W/kT) = 8.4801e-10
J from formula = 0.6369 A/cm^2
J in atomic units = 2.6927e-15
J by quadrature, mu = 10 eV: 0.6369 A/cm^2
J by quadrature, mu = 5 eV: 0.6369 A/cm^2
J at 2000 K = 2.200e-03 A/cm^2
J at 2250 K = 5.065e-02 A/cm^2
J at 2750 K = 5.147e+00 A/cm^2
box-state sum / formula = 0.99867
vapour density = 5.1192e+11 cm^-3
vapour mean speed = 3.1063e+07 cm/s
classical/Richardson prefactor ratio = 237.9
classical/Richardson current ratio = 1.65e-18
degeneracy: relative correction = -2.12e-10
tail formula excess at W = kT: 8.63 %
diode gap = 1.0 mm
diode voltage = 1000 V
field without space charge = 0.0100 MV/cm
Child-Langmuir limit = 7.381 A/cm^2
cathode field / empty-gap field = 0.9381
cathode field = 0.00938 MV/cm
barrier top distance = 19.59 nm
image-force lowering = 0.0368 eV
current gain from lowering = 1.1860
J with lowering = 0.7554 A/cm^2
tunnelling parameter y = 0.00627
tunnelling: relative gain = 6.55e-06
mean transmission, image barrier = 0.953
mean transmission, abrupt step = 0.334
work-function drift alpha = 5.0e-05 eV/K
Richardson-plot work function = 4.3750 eV
Richardson-plot constant = 67.27 A/cm^2/K^2
current factor for W lower by 0.1 eV = 1.591
```
